# Skewness of the potential from a random interface dipole layer: test program

```python
"""Skewness of the potential of a random layer of normal dipoles.

Result under test: identical dipoles normal to a plane, Poisson distributed
with areal density n, give at height z a potential of skewness
    gamma = 4 sqrt(2) / (7 z sqrt(pi n)) = sqrt(32 / (49 N)),  N = pi n z^2.
One dipole gives A z / (r^2 + z^2)^(3/2), r = lateral distance.
Units inside the program: nm, V, elementary charge e; energies in eV.
The example is a dipole layer between SiO2 and HfO2 above a silicon channel.
Its potential is taken on the side to which the dipoles point (positive sign).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, j0
from scipy.stats import norm, skew

rng = np.random.default_rng(20240)
EPS0 = const.epsilon_0 / const.e * 1e-9            # e / (V nm)
HBAR2_M0 = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2
KB = const.k / const.e                             # eV / K

# Rough typical parameters of a high-k gate stack
density = 0.5            # dipoles per nm^2
height = 1.0             # SiO2 thickness = distance from dipoles to Si, nm
t_high_k = 2.0           # HfO2 thickness, nm
eps_ox, eps_hk, eps_si = 3.9, 20.0, 11.7
step = 0.3               # total potential step of the layer, V
site_density = 8.0       # available sites per nm^2
mass, valleys = 0.19, 2  # in-plane mass and valley number, Si(100) ground ladder
sheet_density = 0.1      # inversion electrons per nm^2
electron_depth = 1.0     # distance of electrons below the Si surface, nm
temperature = 300.0      # K
breakdown = 10.0         # rough SiO2 breakdown field, MV/cm

jump = step / density                              # p / (eps_ox EPS0), V nm^2
moment = jump * eps_ox * EPS0                      # e nm
amplitude = moment * eps_hk / (2*np.pi*eps_ox*EPS0*(eps_ox + eps_hk))  # V nm^2
number = np.pi * density * height**2


def gauss_grid(count, low, high):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low)*(x + 1)/2, w*(high - low)/2


def skew_formula(n, z):
    return 4*np.sqrt(2) / (7*z*np.sqrt(np.pi*n))


def one_dipole(r, z=height):
    return amplitude*z / (r*r + z*z)**1.5


def cumulant(order, kernel, n=density):
    return n*quad(lambda r: 2*np.pi*r*kernel(r)**order, 0, np.inf,
                  epsabs=0, epsrel=1e-9, limit=300)[0]


# ---- Cumulants by quadrature against the closed form
for z_test in (0.6, height, 2.5):
    kap = {m: cumulant(m, lambda r: one_dipole(r, z_test)) for m in (1, 2, 3, 4)}
    for m in kap:
        closed = 2*np.pi*density*amplitude**m*z_test**(2 - 2*m)/(3*m - 2)
        assert abs(kap[m]/closed - 1) < 1e-6
    assert abs(kap[3]/kap[2]**1.5/skew_formula(density, z_test) - 1) < 1e-6
    kurt_closed = 4/(5*np.pi*density*z_test**2)
    assert abs(kap[4]/kap[2]**2/kurt_closed - 1) < 1e-6
mean_open = cumulant(1, one_dipole)
sigma = np.sqrt(cumulant(2, one_dipole))
gamma_ex = skew_formula(density, height)
kurt_ex = cumulant(4, one_dipole)/sigma**4
floor = mean_open/sigma
assert abs(floor - 2*np.sqrt(2*number)) < 1e-6

# ---- Layered dielectric: boundary-value solution for each lateral wave number
k_grid, k_wt = gauss_grid(700, 0, 40)
r_grid, r_wt = gauss_grid(300, 0, 15)
bessel = j0(np.outer(r_grid, k_grid))


def layered(eps_sub, t_top, sheet_cap=0.0, depth=0.0, smear=0.0):
    """Potential kernel below the oxide, its standard deviation and skewness.

    eps_sub: substrate permittivity; t_top: HfO2 thickness to a metal gate;
    sheet_cap: local linear response of a surface charge sheet, e/(V nm^2);
    depth: distance into the substrate; smear: lateral Gaussian width."""
    k = k_grid
    g = (eps_sub*k + sheet_cap/EPS0)/(eps_ox*k)
    ch, sh = np.cosh(k*height), np.sinh(k*height)
    denominator = ch + g*sh + eps_ox/eps_hk*np.tanh(k*t_top)*(sh + g*ch)
    spectrum = jump/denominator*np.exp(-k*depth - (k*smear)**2/2)
    phi = bessel @ (k_wt*k*spectrum)/(2*np.pi)
    var = density*np.sum(k_wt*k*spectrum**2)/(2*np.pi)
    third = density*np.sum(r_wt*2*np.pi*r_grid*phi**3)
    return phi, np.sqrt(var), third/var**1.5


# Two half-spaces must reproduce the point-dipole form and its skewness
phi_half, sd_half, skew_half = layered(eps_ox, 1e6)
assert np.max(np.abs(phi_half - one_dipole(r_grid))) < 1e-6*one_dipole(0)
assert abs(sd_half/sigma - 1) < 1e-6 and abs(skew_half/gamma_ex - 1) < 1e-4
_, _, skew_deep = layered(eps_ox, 1e6, depth=1.0)
assert abs(skew_deep/skew_formula(density, height + 1.0) - 1) < 1e-3


# ---- Exact distribution from the characteristic function
def tail_function(N):
    """Return P(X > t), X = potential in standard deviations from its mean."""
    w, ww = gauss_grid(400, 0, 1)
    decay = gamma_function(1/3)/2
    q, wq = gauss_grid(800, 0, ((30 + N)/(decay*N))**1.5)
    exponent = 2*(np.expm1(1j*np.outer(q, w**3))/w**3) @ ww
    log_cf = N*(exponent - 2j*q)
    sd = np.sqrt(N/2)
    return lambda t: 0.5 + np.sum(
        wq*np.imag(np.exp(log_cf - 1j*q*sd*t))/q)/np.pi


tail = tail_function(number)


# ---- Random sampling of the layer itself
def sample_layer(samples, spread=0.0, flipped=0.0, radius=8.0):
    values = []
    for _ in range(samples//20000):
        counts = rng.poisson(density*np.pi*radius**2, 20000)
        total = counts.sum()
        r = radius*np.sqrt(rng.random(total))
        marks = 1 + spread*rng.standard_normal(total)
        marks *= np.where(rng.random(total) < flipped, -1.0, 1.0)
        owner = np.repeat(np.arange(20000), counts)
        values.append(np.bincount(owner, marks*one_dipole(r), 20000))
    return np.concatenate(values)


def mark_factor(spread, flipped):
    return (1 - 2*flipped)*(1 + 3*spread**2)/(1 + spread**2)**1.5


# Tolerances below are several standard errors of the finite samples
layer = sample_layer(100000)
skew_mc = skew(layer)
tail_mc = np.mean(layer - layer.mean() > 3*sigma)
assert abs(skew_mc - gamma_ex) < 0.06
assert abs(layer.std()/sigma - 1) < 0.015
assert abs(tail_mc - tail(3.0)) < 0.0015
skew_marked = skew(sample_layer(100000, 0.5, 0.2))
assert abs(skew_marked - gamma_ex*mark_factor(0.5, 0.2)) < 0.07

# ---- Tail law at large N: leading correction to the Gaussian tail
N_large, t_large = 4000.0, 4.0
gamma_large = np.sqrt(32/(49*N_large))
ratio_exact = tail_function(N_large)(t_large)/norm.sf(t_large)
ratio_lead = 1 + gamma_large/6*(t_large**2 - 1)*norm.pdf(t_large)/norm.sf(t_large)
assert abs(ratio_exact - ratio_lead) < 0.02 and ratio_exact > 1.08
t_double = brentq(lambda t: tail(t)/norm.sf(t) - 2, 1.3, 4.0)

# ---- Dilute limit: one-sided stable law of index 2/3 (lengths in units of z)
N_dilute, runs = 0.01, 20000
R = 20/np.sqrt(N_dilute)
counts = rng.poisson(N_dilute*R**2, runs)
rad2 = R**2*rng.random(counts.sum())
v = np.bincount(np.repeat(np.arange(runs), counts), (1 + rad2)**-1.5, runs)
v += 2*N_dilute/np.sqrt(1 + R**2)                  # mean of the omitted far part
laplace_mc = np.mean(np.exp(-0.5*v/N_dilute**1.5))
laplace_law = np.exp(-gamma_function(1/3)*0.5**(2/3))
assert abs(laplace_mc/laplace_law - 1) < 0.05
median_ratio = np.median(v)/(2*N_dilute)
assert median_ratio < 0.5

# ---- Site exclusion: each lattice site filled with probability c
c = density/site_density
index = np.arange(-60, 61)/np.sqrt(site_density)
site_phi = one_dipole(np.hypot(*np.meshgrid(index, index)))
second = (c*(1 - c)**2 + (1 - c)*c**2)*np.sum(site_phi**2)
third = (c*(1 - c)**3 - (1 - c)*c**3)*np.sum(site_phi**3)
skew_sites = third/second**1.5
assert abs(skew_sites/(gamma_ex*(1 - 2*c)/np.sqrt(1 - c)) - 1) < 1e-3


# ---- Finite dipole length: charges +e and -e in a uniform medium
def two_charges(r):
    a, b = height - moment/2, height + moment/2
    s_a, s_b = np.hypot(r, a), np.hypot(r, b)
    return (b*b - a*a)/(s_a*s_b*(s_a + s_b))


skew_length = cumulant(3, two_charges)/cumulant(2, two_charges)**1.5


# ---- Electron smearing and screening
def thermal_width(T):
    return np.sqrt(HBAR2_M0/(12*mass*KB*T))


beta = 1/(KB*temperature)
modes = np.arange(1, 200001)
path_variance = np.sum(2*beta*HBAR2_M0/mass/(2*np.pi*modes)**2)
assert abs(path_variance/thermal_width(temperature)**2 - 1) < 1e-4
dos = valleys*mass/(np.pi*HBAR2_M0)                # per eV nm^2
fermi_factor = 1 - np.exp(-sheet_density/(dos*KB*temperature))


def carriers(mu):
    return dos*KB*temperature*np.log1p(np.exp(mu/(KB*temperature)))


mu0 = brentq(lambda mu: carriers(mu) - sheet_density, -1, 1)
slope = (carriers(mu0 + 1e-5) - carriers(mu0 - 1e-5))/2e-5
assert abs(slope/(dos*fermi_factor) - 1) < 1e-5
w300, w400 = thermal_width(300.0), thermal_width(400.0)
cases = [
    ("Si and gate images", layered(eps_si, t_high_k)),
    ("images, 1 nm deep in Si", layered(eps_si, t_high_k, depth=electron_depth)),
    ("images, smeared at 300 K", layered(eps_si, t_high_k, smear=w300)),
    ("images, smeared at 400 K", layered(eps_si, t_high_k, smear=w400)),
    ("images, deep and smeared 300 K",
     layered(eps_si, t_high_k, depth=electron_depth, smear=w300)),
    ("images, local linear screening at Si surface", layered(eps_si, t_high_k, sheet_cap=slope)),
]

# ---- Local field normal to the layer, V/nm -> MV/cm is a factor 10
field_kernel = lambda r: amplitude*(2*height**2 - r*r)/(r*r + height**2)**2.5
field_rms = 10*np.sqrt(cumulant(2, field_kernel))
assert abs(field_rms/(10*amplitude*np.sqrt(3*np.pi*density/4)/height**2) - 1) < 1e-6
field_peak = 10*field_kernel(0.0)

# ---- Conditions for a skewness below 0.1
limit = 0.1
z_needed = brentq(lambda z: skew_formula(density, z) - limit, 0.1, 100)
n_needed = brentq(lambda n: skew_formula(n, height) - limit, 0.01, 1000)
N_needed = np.pi*density*z_needed**2
assert abs(N_needed - 32/(49*limit**2)) < 1e-6

debye = 1e-21/const.c
print(f"dipole density: {density:.2f} nm^-2 = {density*1e14:.1e} cm^-2")
print(f"height z: {height:.1f} nm; HfO2 thickness: {t_high_k:.1f} nm")
print(f"relative permittivity SiO2, HfO2, Si: {eps_ox}, {eps_hk}, {eps_si}")
print(f"total dipole step: {step:.2f} V")
print(f"dipole moment: {moment:.4f} e nm = {moment*const.e*1e-9/debye:.2f} D")
print(f"amplitude A: {amplitude:.5f} V nm^2")
print(f"mean number N within radius z: {number:.4f}")
print(f"mean potential, open geometry: {mean_open*1e3:.1f} mV")
print(f"standard deviation: {sigma*1e3:.2f} mV")
print(f"thermal voltage at 300 K: {KB*temperature*1e3:.2f} mV")
print(f"skewness, formula: {gamma_ex:.4f}; from sampling: {skew_mc:.3f}")
print(f"excess kurtosis: {kurt_ex:.4f}")
print(f"floor below mean: {floor:.3f} standard deviations")
print(f"P(X>3): exact {tail(3.0):.5f}, sampled {tail_mc:.5f}, "
      f"Gaussian {norm.sf(3):.5f}")
print(f"P(X<-2): exact {1 - tail(-2.0):.5f}, Gaussian {norm.cdf(-2):.5f}")
print(f"upper tail twice Gaussian at t = {t_double:.3f}")
for N in (10.0, N_needed, 1000.0):
    print(f"N = {N:.1f}: skewness {np.sqrt(32/(49*N)):.4f}, "
          f"P(X>3)/Gaussian {tail_function(N)(3.0)/norm.sf(3):.3f}")
print(f"N = {N_large:.0f}, t = {t_large:.0f}: tail ratio exact "
      f"{ratio_exact:.4f}, leading law {ratio_lead:.4f}")
print(f"skewness below {limit}: N > {N_needed:.1f}")
print(f"  height needed at this density: {z_needed:.2f} nm")
print(f"  density needed at this height: {n_needed:.2f} nm^-2")
print(f"dilute N = {N_dilute}: Laplace mean at s = 0.5: sampled "
      f"{laplace_mc:.4f}, stable law {laplace_law:.4f}")
print(f"dilute N = {N_dilute}: median/mean {median_ratio:.3f}")
print("neglected effects: standard deviation (mV), skewness")
for label, (_, sd, sk) in cases:
    print(f"  {label}: {sd*1e3:.2f} mV, {sk:.4f}")
print(f"thermal smearing width: {w300:.3f} nm (300 K), {w400:.3f} nm (400 K)")
print(f"electron mass {mass} m0, valleys {valleys}, "
      f"sheet density {sheet_density*1e14:.1e} cm^-2")
print(f"screening response / degenerate limit: {fermi_factor:.3f}")
print(f"site density {site_density:.1f} nm^-2, occupation {c:.4f}: "
      f"skewness {skew_sites:.4f}")
print(f"30 % spread of moments: skewness {gamma_ex*mark_factor(0.3, 0):.4f}")
print(f"10 % reversed dipoles: skewness {gamma_ex*mark_factor(0, 0.1):.4f}")
print(f"test, 50 % spread and 20 % reversed: sampled {skew_marked:.3f}, "
      f"formula {gamma_ex*mark_factor(0.5, 0.2):.3f}")
print(f"finite length {moment:.3f} nm: skewness {skew_length:.4f}")
print(f"local normal field at height z, open geometry: rms {field_rms:.2f}, below one dipole "
      f"{field_peak:.2f} MV/cm")
print(f"rough SiO2 breakdown field: {breakdown:.0f} MV/cm")
print("all assertions hold")
```

Output:

```
dipole density: 0.50 nm^-2 = 5.0e+13 cm^-2
height z: 1.0 nm; HfO2 thickness: 2.0 nm
relative permittivity SiO2, HfO2, Si: 3.9, 20.0, 11.7
total dipole step: 0.30 V
dipole moment: 0.1293 e nm = 6.21 D
amplitude A: 0.07991 V nm^2
mean number N within radius z: 1.5708
mean potential, open geometry: 251.0 mV
standard deviation: 70.82 mV
thermal voltage at 300 K: 25.85 mV
skewness, formula: 0.6448; from sampling: 0.633
excess kurtosis: 0.5093
floor below mean: 3.545 standard deviations
P(X>3): exact 0.00654, sampled 0.00630, Gaussian 0.00135
P(X<-2): exact 0.00251, Gaussian 0.02275
upper tail twice Gaussian at t = 2.236
N = 10.0: skewness 0.2556, P(X>3)/Gaussian 2.328
N = 65.3: skewness 0.1000, P(X>3)/Gaussian 1.474
N = 1000.0: skewness 0.0256, P(X>3)/Gaussian 1.114
N = 4000, t = 4: tail ratio exact 1.1411, leading law 1.1350
skewness below 0.1: N > 65.3
  height needed at this density: 6.45 nm
  density needed at this height: 20.79 nm^-2
dilute N = 0.01: Laplace mean at s = 0.5: sampled 0.1841, stable law 0.1850
dilute N = 0.01: median/mean 0.203
neglected effects: standard deviation (mV), skewness
  Si and gate images: 41.82 mV, 0.5321
  images, 1 nm deep in Si: 24.16 mV, 0.2497
  images, smeared at 300 K: 30.66 mV, 0.2717
  images, smeared at 400 K: 32.14 mV, 0.2971
  images, deep and smeared 300 K: 21.57 mV, 0.1901
  images, local linear screening at Si surface: 14.43 mV, 0.8692
thermal smearing width: 1.137 nm (300 K), 0.985 nm (400 K)
electron mass 0.19 m0, valleys 2, sheet density 1.0e+13 cm^-2
screening response / degenerate limit: 0.913
site density 8.0 nm^-2, occupation 0.0625: skewness 0.5827
30 % spread of moments: skewness 0.7196
10 % reversed dipoles: skewness 0.5158
test, 50 % spread and 20 % reversed: sampled 0.493, formula 0.484
finite length 0.129 nm: skewness 0.6462
local normal field at height z, open geometry: rms 0.87, below one dipole 1.60 MV/cm
rough SiO2 breakdown field: 10 MV/cm
all assertions hold
```
